# Valence-band offsets from superlattices by double macroscopic averaging

An envelope-function calculation of the hole levels in a quantum well needs a barrier height as input. Its sign decides which layer holds the holes, and its size compared with the thermal energy, 0.026 eV at 300 K, indicates how easily they escape. For the model pair treated below, subtracting two separately computed bulk valence edges gives 0.03 eV, about one thermal energy. The correctly aligned value is 0.56 eV, more than twenty thermal energies. The first number suggests a barrier that barely holds the holes; the second suggests one that holds them well.

The scheme that gives the second number follows from finding out why the first is wrong, and then why two obvious repairs are also insufficient.

## The model and its conventions

Crystals A and B are stacks of planes along $z$, with spacings $a_A$ and $a_B$ and a common in-plane cell of area $S$. Formulas are in Hartree atomic units, numerical results in nm and eV. An electron has potential energy $u=-\phi$, where $\phi$ is the electrostatic potential. Let $\rho$ be the charge density, ions minus electrons. Then $\nabla^2\phi=-4\pi\rho$ becomes $\nabla^2u=4\pi\rho$. Averaging over the in-plane cell removes the $x$ and $y$ derivatives, because each integrates to a difference between equivalent cell boundaries. With $u$ and $\rho$ now denoting planar averages,

$$u''(z)=4\pi\rho(z),\qquad u_G=-\frac{4\pi\rho_G}{G^2}\quad(G\neq0).$$

The example is a mean-field model in which electrons move along $z$ only. Each plane carries, per in-plane cell, a Gaussian ion sheet of charge $Z=2$ and two electrons. The orbitals obey

$$\left[-\tfrac12\frac{d^2}{dz^2}+u(z)+v_x(z)\right]\psi=E\psi,\qquad v_x=-\left(\frac{3n}{\pi}\right)^{1/3},$$

where $n$ is the electron density. The equations are solved self-consistently in plane waves. Two electrons per plane fill one band, whose top lies at the zone edge $k=\pi/a$.

The in-plane side is 0.400 nm. A has spacing 0.300 nm and ion width 0.060 nm; B has 0.283 nm and 0.035 nm. The widths are chosen parameters.

## Why two bulk calculations are not enough

At $G=0$ Poisson's equation requires neutrality, $\rho_0=0$, and leaves $u_0$ undetermined. A bulk calculation sets it to zero. Call the valence edge measured from that cell mean $\varepsilon_X$. Here $\varepsilon_A=-1.4920$ eV and $\varepsilon_B=-1.5225$ eV, so $\varepsilon_A-\varepsilon_B=0.0304$ eV from the unrounded values.

Could a better bulk calculation supply the missing mean? Try building the crystal from neutral, mirror-symmetric planes, each with charge $\rho_1(z)$. One plane produces a potential energy $w$ with $w''=4\pi\rho_1$ that vanishes on both sides, since the plane has neither net charge nor dipole. Because $(z^2/2)''=1$, two integrations by parts with vanishing boundary terms give

$$\int w\,dz=\int w\left(\frac{z^2}{2}\right)''dz=\int\frac{z^2}{2}w''\,dz=2\pi\int z^2\rho_1\,dz.$$

The stack then has mean $(2\pi/a)\int z^2\rho_1\,dz$. But the division into planes is not unique. Replace a charge $-q$ per area at $z=0$ in every plane by $-q/2$ at each of $z=\pm a$. The infinite periodic density is unchanged, yet the second moment changes by $-qa^2$ and the mean by $-2\pi qa$. In a finite stack the two choices differ at the surfaces. The missing constant is therefore not a property of the infinite bulk density. It has to come from a calculation in which A and B share one electrostatic problem.

A periodic superlattice with $n$ planes of each crystal does this. Its potential has one arbitrary constant, which cancels from any difference between A and B.

## Why the superlattice levels do not give the edge directly

The next idea is to read the highest occupied level of the superlattice. That level belongs to a hole confined in the layer with the higher edge. It is not the bulk edge, and it says nothing direct about the edge on the other side.

At $n=20$, where layer A is 6.0 nm thick, the level lies 0.0558 eV below the aligned edge of A. For hard walls the shift would be

$$\frac{\pi^2}{2m_AL_A^2}=0.1029\ \text{eV},$$

with $m_A=0.1015$ electron masses, computed from the band energy a small step away from the zone edge. The limiting curvature at the edge gives masses about 0.3% smaller in A and 0.1% smaller in B, which does not matter here. The real barrier is finite. Measure the hole energy $E$ downward from the edge of A, let $V$ be the offset, and define $k=\sqrt{2m_AE}$ and $\kappa=\sqrt{2m_B(V-E)}$. The lowest hole state is even about both layer centres: $\cos kz$ in A and a multiple of $\cosh\kappa(z-z_B)$ in B. At the interface the logarithmic derivatives are $-k\tan(kL_A/2)$ and $-\kappa\tanh(\kappa L_B/2)$. Continuity of the envelope and of its derivative divided by mass gives

$$\frac{k}{m_A}\tan\frac{kL_A}{2}=\frac{\kappa}{m_B}\tanh\frac{\kappa L_B}{2}.$$

With $m_B=0.1491$ and the offset found below, the solution is 0.0580 eV, 4% above the computed shift. This parabolic-band estimate accounts for the level as confinement, and it uses the offset as an input.

The hard-wall law shows the cost of waiting for the level to reach the edge. To bring that estimate down to 1 meV, $L_A$ would have to be $6.0\sqrt{0.1029/0.001}\approx61$ nm. The potential settles much sooner, so the potential is the quantity to read.

## Why one average is not enough

The raw planar potential swings by 3.3974 eV peak to peak within a cell of B. Its local mean is needed. A running average over length $a$ acts on one harmonic as

$$\frac1a\int_{-a/2}^{a/2}e^{iG(z+s)}ds=e^{iGz}\,\frac{\sin(Ga/2)}{Ga/2}.$$

For $G=2\pi m/a$ with nonzero integer $m$, the sine is $\sin\pi m=0$. A window $a_A$ thus removes every harmonic of bulk A and keeps its mean.

In B the same window fails. The first harmonic has $G=2\pi/a_B$, and $a_A/a_B=0.300/0.283=1.060$, so the surviving factor is

$$\frac{\sin(1.060\pi)}{1.060\pi}\approx-0.056.$$

If the whole swing were first harmonic, a ripple of $0.056\times3.40\approx0.19$ eV would remain. The superlattice shows 0.1913 eV, and the same filter applied to bulk B, with all harmonics, gives 0.1912 eV. A reading taken at an arbitrary point in that cell could be wrong by a sizeable part of the offset.

A second average, over $a_B$, removes it. The smoothed potential $U$ is

$$U_G=u_G\,\frac{\sin(Ga_A/2)}{Ga_A/2}\,\frac{\sin(Ga_B/2)}{Ga_B/2}.$$

The factors commute, so the order of averaging does not matter. In the central cell of B at $n=20$ the remaining ripple is zero to the printed 0.0001 meV.

If $a_A=a_B$, one window already removes the harmonics of both crystals. The second then smooths the interface further and lengthens the filter without improving the bulk cancellation.

The double window has a price. The value at $z$ draws on points $z+s+t$ with $|s|\le a_A/2$ and $|t|\le a_B/2$, a total width $a_A+a_B=0.583$ nm. Each layer must be thicker than this, plus the regions where the density recovers from both interfaces. At $n=2$ layer B is only 0.566 nm thick, so the filter spans the whole layer, including the regions next to both interfaces. It also reaches slightly past them, though only about 0.1% of its weight lies outside the layer.

## Adding the band edges

Suppose the density around the centre of layer $X$ is the bulk density. Then $v_x$, which depends on the local density, is the bulk $v_x$. By Poisson's equation $u$ has the bulk curvature. With no macroscopic field, it can differ from the bulk $u$ only by a constant, and that constant is $U(z_X)$, because the bulk $u$ has zero mean. Hence

$$u(z)+v_x(z)=\left[u+v_x\right]_{\text{bulk }X}+U(z_X).$$

A constant added to the potential shifts every level equally, so the local valence edge is $\varepsilon_X+U(z_X)$. The offset, positive when A has the higher edge, is

$$\Delta E_v=(\varepsilon_A-\varepsilon_B)+\left[U(z_A)-U(z_B)\right].$$

Exchange is already contained in $\varepsilon_X$. Including its mean in $U$ as well would count it twice. The bulk runs must use the same spacings, in-plane cell, ions and functional as the layers; a relaxed bulk cell paired with a strained layer would mix two different crystals.

At $n=20$ the line-up term is 0.5303 eV:

$$\Delta E_v=0.0304+0.5303=0.5607\ \text{eV}=0.0206\ \text{hartree},$$

where the sum and the terms are each rounded separately. The bulk gaps are 1.5402 eV in A and 2.4456 eV in B. The conduction edge of A relative to B is therefore $0.5607+1.5402-2.4456=-0.3447$ eV. Within this model, layer A confines both electrons and holes.

## What the line-up term does and does not mean

The line-up can also be found from charge. Let $\bar\rho$ be the charge density after the same two averages, so that $U''=4\pi\bar\rho$. Mirror symmetry about $z_A$ gives $U'(z_A)=0$. Integrating twice and exchanging the order of integration,

$$U(z_B)-U(z_A)=4\pi\int_{z_A}^{z_B}dz\int_{z_A}^{z}\bar\rho(z')\,dz'=4\pi\int_{z_A}^{z_B}(z_B-z')\bar\rho(z')\,dz'.$$

Symmetry about $z_B$ also gives $U'(z_B)=0$, so the total averaged charge between the centres vanishes. The $z_B$ term drops out:

$$U(z_A)-U(z_B)=4\pi\int_{z_A}^{z_B}z\,\bar\rho(z)\,dz.$$

Positive charge on the B side lowers the electron energy there, as the sign requires. Evaluating the charge integral gives 0.5303 eV, the same as the potential reading.

It is tempting to call this dipole the charge transferred between the crystals. A change of reference shows why that fails. Keep the full effective potential fixed, but compute the electrostatic reference with ions of Gaussian width $s'$ instead of $s$. The compensating short-range term goes into the non-electrostatic part of the potential. The second-moment formula above, applied to the change in ionic charge, raises the local electrostatic mean by

$$D_X=\frac{2\pi}{a_X}\,\frac ZS\,(s'^2-s_X^2).$$

The bulk edge relative to the new mean becomes $\varepsilon_X-D_X$, while $U(z_X)$ gains $D_X$. Their sum is unchanged.

With $s'=0.070$ nm for both crystals, the bulk term becomes 1.0090 eV and the line-up $-0.4483$ eV. One has risen by 0.9786 eV and the other has fallen by the same amount; the offset is still 0.5607 eV. The dipole has even changed sign although no electron has moved. It contains the ionic second moments of the two bulk crystals as well as any rearrangement at the interface. For the same reason, a line-up from one pseudopotential convention must not be combined with bulk edges from another.

## How thick is thick enough

The bulk term is fixed, so all thickness dependence comes from the line-up. A second reading avoids averaging: cut out the effective potential of the central cell in each layer, repeat it periodically, and compute its valence edge on the superlattice's energy scale.

| $n$ | Layer A (nm) | Averaged offset (eV) | Central-cell offset (eV) |
|---:|---:|---:|---:|
| 2 | 0.6 | 0.6057 | 0.6086 |
| 4 | 1.2 | 0.5716 | 0.5729 |
| 6 | 1.8 | 0.5639 | 0.5644 |
| 8 | 2.4 | 0.5618 | 0.5620 |
| 12 | 3.6 | 0.5608 | 0.5609 |
| 20 | 6.0 | 0.5607 | 0.5607 |

At $n=20$ the two readings differ by 0.002 meV. At $n=2$ they differ by 3 meV, yet both lie more than 40 meV above the thick-layer result. Agreement between them is therefore no substitute for varying the thickness. The reason follows from the construction: if a central potential is the bulk potential plus a constant, both methods return that constant, whether or not it has reached its thick-layer value.

The averaged offset exceeds its $n=20$ value by 10.9, 3.2 and 1.1 meV at $n=4$, 6 and 8. This is a reduction by roughly three for every two planes added to each layer. Such a pattern would be expected if interface disturbances decay exponentially in an insulator, but these few values do not prove that law.

If the error does shrink by a constant factor $q$ per step, it can be estimated from successive changes. Let the errors before and after the last step be $\delta$ and $q\delta$. The last change is $c=(1-q)\delta$, so the remaining error is

$$q\delta=\frac{q}{1-q}\,c.$$

The changes are 7.7 meV from $n=4$ to 6 and 2.1 meV from 6 to 8. Thus $q\approx0.27$ and the predicted remainder is 0.8 meV, against 1.1 meV relative to $n=20$. The estimate is useful for choosing the next run, but it is not a bound. From $n=16$ to 20 the offset changes by only 0.02 meV, far below the uncertainty of the model itself.

## A failure that thickness does not reveal

The derivation assumed mirror-equivalent interfaces. Suppose instead that, moving toward larger $z$, $U$ rises by $J_{AB}$ at the A-to-B interface and by $J_{BA}$ at the B-to-A interface. Let the layers have thicknesses $d_A,d_B$ and uniform slopes $f_A,f_B$. Periodicity requires

$$f_Ad_A+f_Bd_B+J_{AB}+J_{BA}=0.$$

Equivalent interfaces have $J_{BA}=-J_{AB}$, which permits zero slopes. Otherwise at least one layer must carry a field. The centre-to-centre reading is then

$$U(z_B)-U(z_A)=\frac{f_Ad_A}{2}+J_{AB}+\frac{f_Bd_B}{2}=\frac{J_{AB}-J_{BA}}{2},$$

where the periodicity condition replaced the ramps. The result averages the two interfaces. If the steps do not depend on thickness, neither does this average, and a thickness series can look converged while describing neither interface. The slope of $U$ near the layer centres must therefore be inspected as well. Strong fields can also close the superlattice gap and transfer charge, after which the insulating assumption is lost.

## The procedure

1. Fix the common in-plane cell and the strained spacing of each layer. Compute both bulk valence edges relative to their electrostatic cell means.
2. Build a superlattice with equivalent interfaces, converge its density, and confirm that it has a gap.
3. Average the planar electrostatic potential over $a_A$ and $a_B$. Read $U$ at both layer centres and inspect its ripple and slope there.
4. Add the bulk and line-up terms, using the same potential reference in both.
5. Compare with the central-cell edges, then increase both layers until the offset changes by less than the required error. If the result matters at that level, run one thickness beyond the apparent convergence.

## The result beside a real heterostructure

The plane spacings and in-plane cell are roughly those of coherently strained InGaAs on GaAs, but 0.56 eV is not a prediction for that pair. At a misfit near 3.5% a real layer stays coherent only up to roughly 1 to 4 nm by the Matthews-Blakeslee estimate, so the 6 nm layers here are a device for converging the potential, not a structure that could be grown coherently. For an alloy with about half indium, the real valence offset is roughly 0.2 eV and the gaps are roughly 1 eV in the alloy and 1.4 eV in GaAs. The model's gaps, their difference and its offset are all too large. Its hole masses are also well below the rough heavy-hole value of 0.35. Real valence bands form a $p$-like manifold with in-plane dispersion, which a single band along $z$ cannot represent.

Strain splitting is the largest omitted effect sized here. Take a rough relaxed spacing of 0.293 nm for the alloy. In a relaxed zinc-blende crystal the in-plane side is $\sqrt2$ times this plane spacing, here 0.4144 nm. Compared with these lengths, layer A, with spacing 0.300 nm and side 0.400 nm, is stretched by about 2.4% along $z$ and compressed by about 3.5% in the plane. A rough shear potential of 1.8 eV gives a shift of $1.8\times(0.024+0.035)\approx0.1$ eV. The model spacing is a chosen value: typical elastic constants for such an alloy would give a stretch nearer 3.4%, a spacing of about 0.303 nm and a shift of about 0.12 eV. For this sign of strain the shear term moves the heavy-hole edge in A upward, increasing the offset. The volume change adds a hydrostatic shift that is not included in this figure; for a valence deformation potential of magnitude near 1 eV it is about 0.04 to 0.05 eV, and that potential is poorly known. Rough spin-orbit splittings of 0.36 and 0.34 eV would add one third of their difference, about 0.007 eV; alloy bowing can lower the first value to about 0.33 eV, so only the smallness of this term, not its sign, is reliable.

Real interfaces are also neither perfectly abrupt nor fixed at the assumed spacing. At $n=12$, increasing the plane spacing at each interface by 0.010 nm (compositional grading is not sized) lowers the offset by 0.007 eV; adding local correlation in Wigner's form, again at $n=12$, raises it by 0.009 eV. Alloy disorder and quasiparticle corrections are not sized. These omissions, rather than the 0.02 meV thickness change, limit what the number can say about a device. The numerical output below gives the full thickness series and the inputs to these estimates.

## Computed values

```
in-plane side 0.400 nm; ion charge 2 e per plane
A: spacing 0.300 nm, ion width 0.060 nm
A: bulk valence edge from mean -1.4920 eV, gap 1.5402 eV
A: hole mass along z 0.1015 electron masses
B: spacing 0.283 nm, ion width 0.035 nm
B: bulk valence edge from mean -1.5225 eV, gap 2.4456 eV
B: hole mass along z 0.1491 electron masses
bulk term A-B 0.0304 eV
n | layer A nm | line-up eV | offset eV | central-cell offset eV
 2 | 0.600 | 0.5752 | 0.6057 | 0.6086
 3 | 0.900 | 0.5516 | 0.5820 | 0.5795
 4 | 1.200 | 0.5412 | 0.5716 | 0.5729
 6 | 1.800 | 0.5334 | 0.5639 | 0.5644
 8 | 2.400 | 0.5313 | 0.5618 | 0.5620
12 | 3.600 | 0.5304 | 0.5608 | 0.5609
16 | 4.800 | 0.5303 | 0.5607 | 0.5607
20 | 6.000 | 0.5303 | 0.5607 | 0.5607
filter full width 0.583 nm
offset change n=16 to 20: -0.020 meV
two-road difference at n=20: -0.002 meV
line-up from charge dipole 0.5303 eV
B ripple, peak to peak, no average 3.3974 eV
B ripple, A window only 0.1913 eV
B ripple predicted from bulk 0.1912 eV
B ripple, both windows 0.0000 meV
reference ion width changed to 0.070 nm:
  bulk term 1.0090 eV, line-up -0.4483 eV
  offset 0.5607 eV
top level below A edge, n=20: 0.0558 eV
  finite-well estimate 0.0580 eV, hard-wall 0.1029 eV
neglected: correlation changes offset by 0.0094 eV (n=12)
neglected: 0.010 nm wider interfaces change it by -0.0067 eV (n=12)
rough inputs: relaxed A spacing 0.293 nm, shear potential 1.8 eV
strain in A: normal 2.39 %, in-plane -3.47 %
neglected: strain shift of top hole band 0.105 eV
rough spin-orbit splittings A 0.36, B 0.34 eV
neglected: spin-orbit change of offset 0.0067 eV
thermal energy at 300 K 0.0259 eV
final offset 0.5607 eV = 0.020605 hartree
```
